**Matched k-point meshes for 2H, 3C, 4H and 6H SiC**

The program samples the band energy per SiC pair of four polytypes in a nearest-neighbour $sp^3$ model. Here $p$ is the number of bilayers per cell, $n$ the number of $c$-axis divisions, $N$ the number of in-plane divisions and $L=pn$ the torus length in bilayers. It asserts that meshes with $L=12$ reproduce explicitly built real-space tori, including an antiperiodic one for 4H, and that 3C gives the same energy in cells of one, three and six bilayers. It also asserts that Fourier coefficients from a fine mesh predict the $N=3$ errors within 5%, and that the largest difference error is below the largest individual error at $N=2$ and $3$. Further assertions cover the roughly doubled error of a primitive cubic mesh, and check that the largest $c$-axis error of a difference from 3C is smaller with $L=12$ than when all polytypes get two divisions. At $N=4$ the output shows a 3C error of 0.0038 eV per pair but a 4H−3C error of only −0.00019 eV. The cancelled fraction shrinks from $N=2$ to $N=8$ although the absolute errors fall. At $L=12$ the $c$-axis errors are near $10^{-7}$ eV, so nearly all of the error that cancels between matched meshes at moderate $N$ is in-plane error.

## Numerical verification

```python
"""
Result under test: meshes N x N x (12/p) for SiC polytypes with p bilayers per
cell represent one common periodic torus. Sampling errors cancel exactly for
different cells of one crystal, and partly between different polytypes.

Symbols: d bond length, a in-plane lattice constant, h bilayer height,
N in-plane divisions, L = p*n torus length in bilayers, n c-axis divisions.
The model is nearest-neighbour sp3 tight binding with filled valence bands.
Energies are in eV per SiC pair and lengths in angstrom.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge

d = 1.89
a = d * np.sqrt(8 / 3)
h = 4 * d / 3
ONSITE_C = np.array([-8.0, 0.0, 0.0, 0.0])
ONSITE_SI = np.array([-4.0, 3.5, 3.5, 3.5])
V_SS, V_SP, V_PP_SIGMA, V_PP_PI = -2.5, 1.8, 4.0, -1.2
STACKS = {"2H": [1, -1], "3C": [1, 1, 1], "4H": [1, 1, -1, -1],
          "6H": [1, 1, 1, -1, -1, -1]}
NAMES = list(STACKS)
A1 = a * np.array([1.0, 0.0, 0.0])
A2 = a * np.array([-0.5, np.sqrt(3) / 2, 0.0])
Z = np.array([0.0, 0.0, 1.0])
STAR = [a / np.sqrt(3) * np.array([np.cos(t), np.sin(t), 0.0])
        for t in np.deg2rad([30, 150, 270])]


def hopping(delta):
    """Slater-Koster block from carbon (rows) to silicon (columns)."""
    u = delta / np.linalg.norm(delta)
    block = np.zeros((4, 4))
    block[0, 0] = V_SS
    block[0, 1:] = V_SP * u
    block[1:, 0] = -V_SP * u
    block[1:, 1:] = (V_PP_SIGMA - V_PP_PI) * np.outer(u, u) + V_PP_PI * np.eye(3)
    return block


def hamiltonian(k, steps, carbon_hop=0.0, axial=1.0):
    p = len(steps)
    H = np.zeros((len(k), 8 * p, 8 * p), complex)

    def add(rows, cols, delta, block):
        H[:, rows, cols] += np.exp(1j * (k @ delta))[:, None, None] * block

    for i, s in enumerate(steps):
        j = (i + 1) % p
        carbon, silicon = slice(8 * i, 8 * i + 4), slice(8 * i + 4, 8 * i + 8)
        carbon_up, silicon_up = slice(8 * j, 8 * j + 4), slice(8 * j + 4, 8 * j + 8)
        add(carbon, silicon, -d * Z, axial * hopping(-d * Z))
        for v in STAR:
            delta = s * v + d / 3 * Z
            add(carbon, silicon_up, delta, hopping(delta))
        if carbon_hop:
            for v in (A1, A2, A1 + A2):
                add(carbon, carbon, v, carbon_hop * np.eye(4))
            for v in STAR:
                add(carbon, carbon_up, s * v + h * Z, carbon_hop * np.eye(4))
    H = H + H.conj().transpose(0, 2, 1)
    diagonal = np.arange(8 * p)
    H[:, diagonal, diagonal] += np.tile(np.r_[ONSITE_C, ONSITE_SI], p)
    return H


def mesh(N, L, p, shift=0.0):
    assert L % p == 0
    n = L // p
    B = 2 * np.pi * np.linalg.inv(np.array([A1, A2, p * h * Z])).T
    m = np.stack(np.meshgrid(np.arange(N) / N, np.arange(N) / N,
                             (np.arange(n) + shift) / n, indexing="ij"), -1)
    return m.reshape(-1, 3) @ B


def bands(steps, k, **changes):
    return np.linalg.eigvalsh(hamiltonian(k, steps, **changes))


def energy(steps, N, L, shift=0.0, **changes):
    p = len(steps)
    levels = bands(steps, mesh(N, L, p, shift), **changes)
    return 2 * levels[:, :4 * p].sum(axis=1).mean() / p


def torus_energy(steps, N, L, boundary_sign=1):
    """Diagonalize the explicit real-space torus, bonds found by distance."""
    silicon, carbon, w = [], [], 0
    for i in range(L):
        for m1 in range(N):
            for m2 in range(N):
                x, y = (m1 + 2 * w / 3) / N, (m2 + w / 3) / N
                silicon.append([x, y, i / L])
                carbon.append([x, y, (i + d / h) / L])
        w += steps[i % len(steps)]
    silicon, carbon = np.array(silicon), np.array(carbon)
    difference = silicon[None] - carbon[:, None]
    wraps = np.round(difference)
    vectors = (difference - wraps) @ np.array([N * A1, N * A2, L * h * Z])
    pairs = np.argwhere(abs(np.linalg.norm(vectors, axis=2) - d) < 1e-6)
    count = len(carbon)
    assert len(pairs) == 4 * count
    M = np.zeros((4 * count, 4 * count))
    for i, j in pairs:
        sign = boundary_sign ** int(abs(wraps[i, j, 2]))
        M[4*i:4*i+4, 4*j:4*j+4] += sign * hopping(vectors[i, j])
    H = np.block([[np.diag(np.tile(ONSITE_C, count)), M],
                  [M.T, np.diag(np.tile(ONSITE_SI, count))]])
    return 2 * np.linalg.eigvalsh(H)[:4 * count].sum() / count


def row(values, form="{:.3e}"):
    return ", ".join(name + " " + form.format(values[name]) for name in values)


# Fine reference: energies per k point, kept as arrays over the mesh.
FINE_N, FINE_L = 16, 24
fine, gap, reference = {}, {}, {}
for name, steps in STACKS.items():
    p = len(steps)
    levels = bands(steps, mesh(FINE_N, FINE_L, p))
    gap[name] = levels[:, 4 * p].min() - levels[:, 4 * p - 1].max()
    fine[name] = (2 * levels[:, :4 * p].sum(axis=1) / p).reshape(
        FINE_N, FINE_N, FINE_L // p)
    reference[name] = fine[name].mean()
assert min(gap.values()) > 1.0

# The Bloch mesh against the explicit torus, periodic and antiperiodic.
torus_mismatch = max(abs(torus_energy(s, 3, 12) - energy(s, 3, 12))
                     for s in STACKS.values())
twist_mismatch = abs(torus_energy(STACKS["4H"], 3, 12, -1)
                     - energy(STACKS["4H"], 3, 12, 0.5))
assert torus_mismatch < 1e-9 and twist_mismatch < 1e-9

# One crystal described by cells of one, three and six bilayers.
same_crystal = [energy([1] * p, 3, 12) for p in (1, 3, 6)]
same_crystal_spread = np.ptp(same_crystal)
assert same_crystal_spread < 1e-9

# In-plane errors with the matched c-axis rule.
IN_PLANE = (2, 3, 4, 6, 8, 12)
error = {N: {name: energy(s, N, 12) - reference[name]
             for name, s in STACKS.items()} for N in IN_PLANE}
difference_error = {N: {name: error[N][name] - error[N]["3C"]
                        for name in NAMES if name != "3C"} for N in IN_PLANE}


def largest(values):
    return max(abs(v) for v in values.values())


for N in (2, 3):
    assert largest(difference_error[N]) < largest(error[N])
assert largest(error[12]) < 0.1 * largest(error[6])

# Fine-mesh Fourier coefficients predict a coarse mesh outside the fine one.
# The 5 percent tolerance covers coefficients beyond the fine mesh's range.
coefficient, predicted = {}, {}
for name in NAMES:
    in_plane = fine[name][:, :, ::2].mean(axis=2)
    coefficients = np.fft.fft2(in_plane).real / FINE_N**2
    coefficient[name] = coefficients[3, 0]
    predicted[name] = sum(coefficients[i, j] for i in (-6, -3, 0, 3, 6)
                          for j in (-6, -3, 0, 3, 6) if (i, j) != (0, 0))
    assert abs(predicted[name] - error[3][name]) < 0.05 * abs(error[3][name])

# Primitive fcc mesh for 3C: twelve shortest torus vectors instead of six.
fcc_reciprocal = 2 * np.pi * np.linalg.inv(np.array([A1, A2, STAR[0] + h * Z])).T
fractions = np.stack(np.meshgrid(*[np.arange(4) / 4] * 3, indexing="ij"), -1)
fcc_levels = bands([1], fractions.reshape(-1, 3) @ fcc_reciprocal)
fcc_error = 2 * fcc_levels[:, :4].sum(axis=1).mean() - reference["3C"]
fcc_ratio = fcc_error / error[4]["3C"]
assert 1.5 < fcc_ratio < 2.5

# c-axis errors, isolated by the fine in-plane mesh.
c_error_6 = {name: fine[name][:, :, ::4].mean() - reference[name]
             for name in ("2H", "3C", "6H")}
c_error_12 = {name: fine[name][:, :, ::2].mean() - reference[name]
              for name in NAMES}
two_divisions = {name: fine[name][:, :, ::12 // len(STACKS[name])].mean()
                 - reference[name] for name in NAMES}
matched_c = {name: c_error_12[name] - c_error_12["3C"]
             for name in NAMES if name != "3C"}
unmatched_c = {name: two_divisions[name] - two_divisions["3C"]
               for name in NAMES if name != "3C"}
assert largest(matched_c) < largest(unmatched_c)
shifted_3C = fine["3C"][:, :, 1::2].mean() - reference["3C"]
mixed_offset = c_error_12["4H"] - shifted_3C

# Neglected effects: change in the 2H-3C sampling error at N = 4.
def sampling_difference(changes_2H, changes_3C):
    return (energy(STACKS["2H"], 4, 12, **changes_2H)
            - energy(STACKS["2H"], 12, 12, **changes_2H)
            - energy(STACKS["3C"], 4, 12, **changes_3C)
            + energy(STACKS["3C"], 12, 12, **changes_3C))


CARBON_HOP, STRETCH, HUBBARD_U, TEMPERATURE = 0.1, 0.003, 10.0, 300.0
plain = sampling_difference({}, {})
second_neighbour = sampling_difference({"carbon_hop": CARBON_HOP},
                                       {"carbon_hop": CARBON_HOP}) - plain
stretched = sampling_difference({"axial": (1 + STRETCH)**-2}, {}) - plain
vectors = np.linalg.eigh(hamiltonian(mesh(4, 12, 6), STACKS["6H"]))[1]
weights = 2 * (abs(vectors[:, :, :24])**2).sum(axis=2).mean(axis=0)
carbon_electrons = weights.reshape(6, 2, 4).sum(axis=2)[:, 0]
charge_spread = np.ptp(carbon_electrons)
thermal = np.exp(-min(gap.values()) * charge / (2 * boltzmann * TEMPERATURE))

print(f"bond length, a, bilayer height (angstrom): {d:.3f}, {a:.3f}, {h:.3f}")
print(f"common c-axis torus length (angstrom): {12*h:.3f}")
print("carbon s, p levels (eV):", ONSITE_C[0], ONSITE_C[1])
print("silicon s, p levels (eV):", ONSITE_SI[0], ONSITE_SI[1])
print("ss, sp, pp-sigma, pp-pi hopping (eV):", V_SS, V_SP, V_PP_SIGMA, V_PP_PI)
print("c divisions:", row({x: 12 // len(STACKS[x]) for x in NAMES}, "{:d}"))
print(f"reference mesh: N = {FINE_N}, L = {FINE_L} bilayers")
print("gap on reference mesh (eV):", row(gap, "{:.3f}"))
print("reference band energy (eV/pair):", row(reference, "{:.6f}"))
print("energy minus 3C (eV/pair):",
      row({x: reference[x] - reference["3C"] for x in NAMES}, "{:.6f}"))
print(f"largest mesh-torus mismatch (eV/pair): {torus_mismatch:.1e}")
print(f"antiperiodic 4H mismatch (eV/pair): {twist_mismatch:.1e}")
print(f"3C spread over 1,3,6-bilayer cells (eV/pair): {same_crystal_spread:.1e}")
for N in IN_PLANE:
    print(f"N={N} error, L=12 (eV/pair):", row(error[N]))
    print(f"N={N} error of difference from 3C (eV/pair):", row(difference_error[N]))
    print(f"N={N} largest difference error / largest error:",
          f"{largest(difference_error[N]) / largest(error[N]):.3f}")
print("Fourier coefficient at 3*a1 (eV/pair):", row(coefficient))
print("N=3 error predicted from coefficients (eV/pair):", row(predicted))
print(f"3C fcc 4x4x4 error (eV/pair): {fcc_error:.3e}")
print(f"3C fcc error / hexagonal N=4 error: {fcc_ratio:.3f}")
print(f"4H hexagonal minus 3C fcc, N=4 error (eV/pair): "
      f"{error[4]['4H'] - fcc_error:.3e}")
print("c-axis error, L=6 (eV/pair):", row(c_error_6))
print("c-axis error, L=12 (eV/pair):", row(c_error_12))
print("c-axis error, two divisions each (eV/pair):", row(two_divisions))
print("difference from 3C, L=12 c error (eV/pair):", row(matched_c))
print("difference from 3C, two-division c error (eV/pair):", row(unmatched_c))
print(f"4H unshifted minus 3C shifted, c error (eV/pair): {mixed_offset:.3e}")
print(f"2H-3C N=4 error against N=12 (eV/pair): {plain:.3e}")
print(f"its change, carbon hopping {CARBON_HOP} eV (eV/pair): {second_neighbour:.3e}")
print(f"its change, 2H axial stretch {100*STRETCH:.1f} percent (eV/pair): {stretched:.3e}")
print(f"6H carbon charge spread (electrons): {charge_spread:.3e}")
print(f"charge energy scale U*dq^2/2, U={HUBBARD_U:.0f} eV (eV): "
      f"{HUBBARD_U * charge_spread**2 / 2:.3e}")
print(f"thermal factor exp(-gap/2kT) at {TEMPERATURE:.0f} K: {thermal:.1e}")
print("all good")
```

Running it gives:

```
bond length, a, bilayer height (angstrom): 1.890, 3.086, 2.520
common c-axis torus length (angstrom): 30.240
carbon s, p levels (eV): -8.0 0.0
silicon s, p levels (eV): -4.0 3.5
ss, sp, pp-sigma, pp-pi hopping (eV): -2.5 1.8 4.0 -1.2
c divisions: 2H 6, 3C 4, 4H 3, 6H 2
reference mesh: N = 16, L = 24 bilayers
gap on reference mesh (eV): 2H 2.572, 3C 2.572, 4H 2.572, 6H 2.572
reference band energy (eV/pair): 2H -50.292389, 3C -50.314798, 4H -50.305007, 6H -50.308287
energy minus 3C (eV/pair): 2H 0.022410, 3C 0.000000, 4H 0.009791, 6H 0.006512
largest mesh-torus mismatch (eV/pair): 7.1e-15
antiperiodic 4H mismatch (eV/pair): 1.4e-14
3C spread over 1,3,6-bilayer cells (eV/pair): 7.1e-15
N=2 error, L=12 (eV/pair): 2H 2.998e-01, 3C 2.934e-01, 4H 2.971e-01, 6H 2.959e-01
N=2 error of difference from 3C (eV/pair): 2H 6.390e-03, 4H 3.742e-03, 6H 2.497e-03
N=2 largest difference error / largest error: 0.021
N=3 error, L=12 (eV/pair): 2H 2.860e-02, 3C 3.071e-02, 4H 2.982e-02, 6H 3.013e-02
N=3 error of difference from 3C (eV/pair): 2H -2.113e-03, 4H -8.887e-04, 6H -5.827e-04
N=3 largest difference error / largest error: 0.069
N=4 error, L=12 (eV/pair): 2H 3.371e-03, 3C 3.839e-03, 4H 3.649e-03, 6H 3.716e-03
N=4 error of difference from 3C (eV/pair): 2H -4.678e-04, 4H -1.894e-04, 6H -1.229e-04
N=4 largest difference error / largest error: 0.122
N=6 error, L=12 (eV/pair): 2H 6.866e-05, 3C 9.366e-05, 4H 8.439e-05, 6H 8.748e-05
N=6 error of difference from 3C (eV/pair): 2H -2.500e-05, 4H -9.266e-06, 6H -6.180e-06
N=6 largest difference error / largest error: 0.267
N=8 error, L=12 (eV/pair): 2H 1.961e-06, 3C 3.302e-06, 4H 2.823e-06, 6H 2.972e-06
N=8 error of difference from 3C (eV/pair): 2H -1.341e-06, 4H -4.791e-07, 6H -3.303e-07
N=8 largest difference error / largest error: 0.406
N=12 error, L=12 (eV/pair): 2H 1.124e-07, 3C 1.460e-07, 4H 1.201e-07, 6H 1.229e-07
N=12 error of difference from 3C (eV/pair): 2H -3.354e-08, 4H -2.586e-08, 6H -2.301e-08
N=12 largest difference error / largest error: 0.230
Fourier coefficient at 3*a1 (eV/pair): 2H 4.731e-03, 3C 5.076e-03, 4H 4.936e-03, 6H 4.985e-03
N=3 error predicted from coefficients (eV/pair): 2H 2.860e-02, 3C 3.071e-02, 4H 2.982e-02, 6H 3.013e-02
3C fcc 4x4x4 error (eV/pair): 7.835e-03
3C fcc error / hexagonal N=4 error: 2.041
4H hexagonal minus 3C fcc, N=4 error (eV/pair): -4.186e-03
c-axis error, L=6 (eV/pair): 2H 1.432e-04, 3C 1.446e-04, 6H 1.536e-04
c-axis error, L=12 (eV/pair): 2H 1.099e-07, 3C 1.388e-07, 4H 1.148e-07, 6H 1.170e-07
c-axis error, two divisions each (eV/pair): 2H 3.143e-03, 3C 1.446e-04, 4H 1.041e-05, 6H 1.170e-07
difference from 3C, L=12 c error (eV/pair): 2H -2.893e-08, 4H -2.400e-08, 6H -2.177e-08
difference from 3C, two-division c error (eV/pair): 2H 2.998e-03, 4H -1.342e-04, 6H -1.445e-04
4H unshifted minus 3C shifted, c error (eV/pair): 2.536e-07
2H-3C N=4 error against N=12 (eV/pair): -4.678e-04
its change, carbon hopping 0.1 eV (eV/pair): 5.795e-05
its change, 2H axial stretch 0.3 percent (eV/pair): 4.724e-06
6H carbon charge spread (electrons): 8.688e-03
charge energy scale U*dq^2/2, U=10 eV (eV): 3.774e-04
thermal factor exp(-gap/2kT) at 300 K: 2.5e-22
all good
```
